# The Bragg-Williams free energy as an upper bound for cluster expansions: a numerical check

```python
# Result under test: for a classical cluster expansion H on N sites,
#   F = -kT ln sum exp(-H/kT)  <=  F_BW = E(site averages) - kT * (site entropies),
# for every independent-site distribution P0; the excess is kT * D(P0||P), with P the
# Boltzmann distribution and D the relative entropy. Clusters contain distinct sites.
# Symbols: spins = +-1 occupations, m = site averages, J = cluster energies in eV,
# kT = thermal energy in eV, mu = field on the total spin M (fixes the composition).
from functools import reduce
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize, minimize_scalar
from scipy.special import entr, logsumexp

rng = np.random.default_rng(7)
kB = physical_constants["Boltzmann constant in eV/K"][0]


def site_entropy(m):
    return entr((1 + m) / 2) + entr((1 - m) / 2)


# ---------- random Hamiltonians containing every possible cluster ----------
def general_case(J, phi, p, kT):
    """Return exact F, factorized F_BW and kT*D for site probabilities p."""
    H, energy = J, J
    for p_site in p:
        H = np.tensordot(H, phi, axes=(0, 0))
        energy = np.tensordot(energy, phi @ p_site, axes=(0, 0))
    F = -kT * logsumexp(-H / kT)
    P0 = reduce(np.multiply.outer, p)
    D = np.sum(P0 * (np.log(P0) - (F - H) / kT))
    return F, float(energy) - kT * entr(p).sum(), kT * D


phi2 = np.array([[1.0, 1.0], [1.0, -1.0]])
s3 = np.array([-1.0, 0.0, 1.0])
phi3 = np.array([np.ones(3), np.sqrt(1.5) * s3, np.sqrt(2) * (1 - 1.5 * s3**2)])
trials, kT_random = 200, 0.10
smallest = {}
for name, phi, n_sites in (("binary", phi2, 7), ("ternary", phi3, 5)):
    K = len(phi)
    gaps = []
    for _ in range(trials):
        J_all = rng.normal(0, 0.05, (K,) * n_sites)
        p = rng.dirichlet(2 * np.ones(K), n_sites)
        F, F_bw, kTD = general_case(J_all, phi, p, kT_random)
        assert F_bw >= F
        assert abs(F_bw - F - kTD) < 1e-9
        gaps.append(F_bw - F)
    smallest[name] = min(gaps)
    # equality when only point clusters are present
    J_point = np.zeros((K,) * n_sites)
    p = []
    for i in range(n_sites):
        h = rng.normal(0, 0.05, K)
        h[0] = 0
        for a in range(1, K):
            index = [0] * n_sites
            index[i] = a
            J_point[tuple(index)] = h[a]
        weight = np.exp(-(h @ phi) / kT_random)
        p.append(weight / weight.sum())
    F, F_bw, _ = general_case(J_point, phi, np.array(p), kT_random)
    assert abs(F_bw - F) < 1e-11


# ---------- bcc model alloy, coordinates in units of half the cube edge ----------
def bcc_clusters(L):
    """Sites and clusters of a periodic L*L*L block of bcc cubes."""
    sites = [c for c in product(range(2 * L), repeat=3)
             if len({x % 2 for x in c}) == 1]
    number = {c: i for i, c in enumerate(sites)}

    def at(c, d):
        return number[tuple(int(x) % (2 * L) for x in np.add(c, d))]

    found = {"pair1": [], "pair2": [], "triangle": [], "tetrahedron": []}
    unit = np.eye(3, dtype=int)
    for c in sites:
        i, on_A = number[c], c[0] % 2 == 0
        if on_A:
            for d in product((-1, 1), repeat=3):
                found["pair1"].append((i, at(c, d)))
        for a in range(3):
            b, g = (a + 1) % 3, (a + 2) % 3
            j = at(c, 2 * unit[a])
            found["pair2"].append((i, j))
            square = [at(c, unit[a] + u * unit[b] + v * unit[g])
                      for u, v in ((1, 1), (1, -1), (-1, -1), (-1, 1))]
            for q in range(4):
                found["triangle"].append((i, j, square[q]))
                if on_A:
                    found["tetrahedron"].append((i, j, square[q], square[(q + 1) % 4]))
    return sites, found


def multilinear(clusters, J, values):
    total = np.zeros(values.shape[1:])
    for kind, members in clusters.items():
        for c in members:
            total = total + J[kind] * values[list(c)].prod(axis=0)
    return total


def all_spins(n):
    return np.array(list(product((1.0, -1.0), repeat=n))).T.copy()


J = {"pair1": 0.010, "pair2": -0.005, "triangle": 0.002, "tetrahedron": -0.0005}
sites, clusters = bcc_clusters(2)
N = len(sites)
assert all(len(set(c)) == len(c) for group in clusters.values() for c in group)
is_A = np.array([c[0] % 2 == 0 for c in sites])
spins = all_spins(N)
H = multilinear(clusters, J, spins)


def exact_F(kT):
    return -kT * logsumexp(-H / kT)


def trial_P(m):
    return ((1 + m[:, None] * spins) / 2).prod(axis=0)


def sublattice_energy(mA, mB):
    return (4 * J["pair1"] * mA * mB + 1.5 * J["pair2"] * (mA**2 + mB**2)
            + 6 * J["triangle"] * mA * mB * (mA + mB)
            + 6 * J["tetrahedron"] * mA**2 * mB**2)


def sublattice_bw(mA, mB, kT):
    return sublattice_energy(mA, mB) - kT * (site_entropy(mA) + site_entropy(mB)) / 2


# Gibbs-Bogoliubov form F0 + <H-H0>0 against the closed functional, random site fields
for _ in range(5):
    kT = 0.10
    b = rng.normal(0, 0.08, N)
    m = np.tanh(b / kT)
    F0 = -kT * np.log(2 * np.cosh(b / kT)).sum()
    gb = F0 + trial_P(m) @ (H + b @ spins)
    closed = multilinear(clusters, J, m) - kT * site_entropy(m).sum()
    assert abs(gb - closed) < 1e-10 and gb >= exact_F(kT)

# loss of stability of the disordered state from the full pair matrix
pair_matrix = np.zeros((N, N))
for kind in ("pair1", "pair2"):
    for i, j in clusters[kind]:
        pair_matrix[i, j] += J[kind]
        pair_matrix[j, i] += J[kind]
kT_unstable = 8 * J["pair1"] - 6 * J["pair2"]
assert abs(kT_unstable + np.linalg.eigvalsh(pair_matrix)[0]) < 1e-12

print("Random all-cluster tests per alloy type:", trials)
for name in smallest:
    print(f"smallest excess, {name}: {smallest[name]:.4f} eV")
print("Model bcc alloy, sites in cell:", N)
for kind in clusters:
    print(f"{kind}: J = {J[kind]:.4f} eV, {len(clusters[kind]) / N:.0f} per site")
print(f"disordered state unstable below kT = {kT_unstable:.4f} eV")
print(f"  the same as a temperature: {kT_unstable / kB:.0f} K")
print("Energies per site in eV; dis = disordered, BW = minimum")
print("   kT      mA      mB     F exact    F dis      F BW     excess")

for kT in (0.03, 0.06, 0.09, 0.12, 0.20):
    def objective(x):
        return sublattice_bw(*np.tanh(x), kT)

    runs = [minimize(objective, x0, method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-15, maxiter=3000, maxfev=6000))
            for x0 in ([1.0, -1.0], [0.3, -0.2], [1.0, 0.9], [-1.0, -0.9])]
    best = runs[0]
    assert all(r.fun >= best.fun - 1e-10 for r in runs)
    mA, mB = np.tanh(best.x)
    m = np.where(is_A, mA, mB)
    # self-consistency at each of the N sites, derivative from the cluster sum
    for i in range(N):
        up, down = m.copy(), m.copy()
        up[i], down[i] = 1.0, -1.0
        slope = (multilinear(clusters, J, up) - multilinear(clusters, J, down)) / 2
        assert abs(m[i] - np.tanh(-slope / kT)) < 1e-6
    F = exact_F(kT)
    P0 = trial_P(m)
    D = P0 @ (np.log(P0) - (F - H) / kT)
    excess = best.fun - F / N
    disordered = sublattice_bw(0.0, 0.0, kT)
    assert excess > 0 and abs(excess - kT * D / N) < 1e-10
    assert disordered >= best.fun - 1e-12 and disordered > F / N
    assert (abs(mA - mB) > 0.1) == (kT < kT_unstable)
    print(f"{kT:6.2f} {round(mA, 4) + 0.0:7.4f} {round(mB, 4) + 0.0:7.4f}"
          f" {F / N:10.6f} {disordered:10.6f} {best.fun:10.6f} {excess:9.6f}")
    if kT == 0.03:
        low_excess, low_law = excess, kT * np.log(2) / N
        assert abs(low_excess / low_law - 1) < 0.02
    if kT == 0.09:
        detail = (sublattice_energy(mA, mB),
                  (site_entropy(mA) + site_entropy(mB)) / 2, best.fun, kT * D / N)

print("Details at kT = 0.09 eV, per site:")
print(f"  energy {detail[0]:.6f} eV, entropy/kB {detail[1]:.6f}")
print(f"  F BW {detail[2]:.6f} eV, kT*D/N {detail[3]:.6f} eV")
print(f"kT ln2/N at kT = 0.03 eV: {low_law:.6f} eV")

# high-temperature excess of the disordered trial state
merged = {}
for kind, members in clusters.items():
    for c in members:
        key = tuple(sorted(c))
        merged[key] = merged.get(key, 0.0) + J[kind]
kT_high = 5.0
high_excess = -kT_high * np.log(2) - exact_F(kT_high) / N
high_law = sum(v**2 for v in merged.values()) / (2 * kT_high * N)
assert abs(high_excess / high_law - 1) < 0.02
print(f"High temperature, kT = {kT_high:.1f} eV, per site:")
print(f"  excess {high_excess:.4e} eV, sum J^2/(2kT) {high_law:.4e} eV")

# ---------- fixed composition ----------
M_config = spins.sum(axis=0)
M_values = np.arange(-N, N + 1, 2)
for kT in (0.06, 0.20):
    F_can = np.array([-kT * logsumexp(-H[M_config == M] / kT) for M in M_values])
    envelope = np.array([
        min(F_can[i] if i == j else
            F_can[i] + (F_can[j] - F_can[i]) * (k - i) / (j - i)
            for i in range(k + 1) for j in range(k, N + 1))
        for k in range(N + 1)])
    margin = kT * np.log(N + 1)
    for k in range(1, N):
        M = M_values[k]

        def minus_legendre(mu):
            return kT * logsumexp(-(F_can - mu * M_values) / kT) - mu * M

        F_L = -minimize_scalar(minus_legendre, bounds=(-3, 3), method="bounded",
                               options=dict(xatol=1e-10)).fun
        mean = M / N
        eta = np.linspace(0, 1 - abs(mean), 401)
        F_bw = N * sublattice_bw(mean + eta, mean - eta, kT).min()
        assert F_L <= F_bw + 1e-9
        assert envelope[k] - margin - 1e-7 <= F_L <= envelope[k] + 1e-9
        assert envelope[k] <= F_bw + margin
        if M == 0 and kT == 0.20:
            shown = (F_can[k] / N, F_L / N, F_bw / N, margin / N)
assert shown[0] > shown[2]
print("Fixed composition M = 0, kT = 0.20 eV, per site:")
print(f"  F canonical {shown[0]:.6f} eV")
print(f"  F Legendre {shown[1]:.6f} eV")
print(f"  F BW {shown[2]:.6f} eV")
print(f"  kT ln(N+1)/N {shown[3]:.6f} eV")

# ---------- repeated sites: one cube, whose second neighbours are the site itself ----------
small_sites, small_clusters = bcc_clusters(1)
n = len(small_sites)
J_self = {"pair1": 0.0, "pair2": 0.02, "triangle": 0.0, "tetrahedron": 0.0}
H_small = multilinear(small_clusters, J_self, all_spins(n))
kT = 0.10
F_small = -kT * logsumexp(-H_small / kT) / n
naive = multilinear(small_clusters, J_self, np.zeros(n)) / n - kT * np.log(2)
reduced = H_small.mean() / n - kT * np.log(2)
assert naive < F_small - 1e-3 and reduced >= F_small - 1e-12
print(f"Repeated sites, {n}-site cell, kT = {kT:.2f} eV, per site:")
print(f"  only J pair2 = {J_self['pair2']:.2f} eV, trial m = 0")
print(f"  F exact {F_small:.6f} eV")
print(f"  unreduced F BW {naive:.6f} eV")
print(f"  reduced F BW {reduced:.6f} eV")
print("all tests passed")
```

Output:

```
Random all-cluster tests per alloy type: 200
smallest excess, binary: 0.6360 eV
smallest excess, ternary: 1.2208 eV
Model bcc alloy, sites in cell: 16
pair1: J = 0.0100 eV, 4 per site
pair2: J = -0.0050 eV, 3 per site
triangle: J = 0.0020 eV, 12 per site
tetrahedron: J = -0.0005 eV, 6 per site
disordered state unstable below kT = 0.1100 eV
  the same as a temperature: 1276 K
Energies per site in eV; dis = disordered, BW = minimum
   kT      mA      mB     F exact    F dis      F BW     excess
  0.03  0.9999 -0.9971  -0.059322  -0.020794  -0.058023  0.001300
  0.06  0.9788 -0.9223  -0.062116  -0.041589  -0.059422  0.002693
  0.09  0.8105 -0.7102  -0.071419  -0.062383  -0.066143  0.005276
  0.12  0.0000  0.0000  -0.087943  -0.083178  -0.083178  0.004765
  0.20  0.0000  0.0000  -0.140651  -0.138629  -0.138629  0.002021
Details at kT = 0.09 eV, per site:
  energy -0.033419 eV, entropy/kB 0.363603
  F BW -0.066143 eV, kT*D/N 0.005276 eV
kT ln2/N at kT = 0.03 eV: 0.001300 eV
High temperature, kT = 5.0 eV, per site:
  excess 6.0447e-05 eV, sum J^2/(2kT) 5.9950e-05 eV
Fixed composition M = 0, kT = 0.20 eV, per site:
  F canonical -0.122031 eV
  F Legendre -0.140647 eV
  F BW -0.138629 eV
  kT ln(N+1)/N 0.035415 eV
Repeated sites, 2-site cell, kT = 0.10 eV, per site:
  only J pair2 = 0.02 eV, trial m = 0
  F exact -0.009315 eV
  unreduced F BW -0.069315 eV
  reduced F BW -0.009315 eV
all tests passed
```
